# A Vertical Offset in a Polarization Loop Is Not Itself Imprint: verification in Python

```python
"""Vertical offset versus imprint in a ferroelectric charge loop.

Result under test: an integrated charge loop has a vertical position fixed by
the integration constant, starting state and leakage, whereas an internal bias
field Eb moves both switching-current peaks by -Eb.
Each grain switches up at film field +ec and down at -ec. The ec distribution
is logistic with centre Ec and tanh width w. Film field = applied field + Eb.
Electrode charge = eps*(film field) + P; leakage J = sigma*E + beta*E**2.
Units: field V/angstrom = eV/(e angstrom), charge density e/angstrom^2,
time in reference drive periods. The simulation follows grain histories;
closed formulas are used only for comparison.
"""
import numpy as np
from scipy.constants import e as charge_si, epsilon_0
from scipy.optimize import brentq

Ps, Ec, w = 0.012, 0.010, 0.002
Em, kappa, thickness = 0.030, 30.0, 100.0
sigma, beta = 0.3, 6.0
added_constant = 0.003
step = 2.0e-5
eps0 = epsilon_0 / charge_si * 1.0e-10
eps = kappa * eps0

thresholds = (np.arange(2000) + 0.5) * step
weights = 1.0 / np.cosh((thresholds - Ec) / w) ** 2
weights /= weights.sum()


def simulate(bias=0.0, start=-1, amplitude=Em, cycles=1,
             ohmic=0.0, even=0.0, period=1.0):
    """Drive from zero to the positive tip, then through full periods."""
    n = int(round(amplitude / step))
    one_period = np.concatenate((np.arange(n, -n, -1), np.arange(-n, n)))
    levels = np.concatenate((np.arange(n), np.tile(one_period, cycles), [n]))
    field = levels * step
    state = np.full(thresholds.size, float(start))
    polarization = np.empty(field.size)
    for i, film_field in enumerate(field + bias):
        state[thresholds < film_field] = 1.0
        state[thresholds < -film_field] = -1.0
        polarization[i] = Ps * np.dot(weights, state)
    current = ohmic * field + even * field ** 2
    dt = period / (4 * n)
    leaked = np.concatenate(([0.0],
                            np.cumsum((current[1:] + current[:-1]) * dt / 2)))
    electrode = eps * (field + bias) + polarization
    reading = electrode - electrode[0] + leaked
    return {"E": field, "P": polarization, "S": reading, "n": n}


def branches(run, cycle=1, key="S"):
    n = run["n"]
    first = n + 4 * n * (cycle - 1)
    middle, last = first + 2 * n, first + 4 * n
    return (run["E"][first:middle + 1], run[key][first:middle + 1],
            run["E"][middle:last + 1], run[key][middle:last + 1])


def tip_offset(run, cycle=1, key="S"):
    _, down, _, up = branches(run, cycle, key)
    return (down[0] + up[-1]) / 4 + up[0] / 2


def peak_field(field, reading):
    signal = np.abs(np.diff(reading))
    middle = (field[1:] + field[:-1]) / 2
    k = int(np.argmax(signal))
    left, centre, right = signal[k - 1:k + 2]
    shift = (left - right) / (2 * (left - 2 * centre + right))
    return middle[k] + shift * (middle[k + 1] - middle[k])


def current_peaks(run):
    Ed, Sd, Eu, Su = branches(run)
    return peak_field(Eu, Su), peak_field(Ed, Sd)


def peak_bias(run):
    return -sum(current_peaks(run)) / 2


def zero_crossings(run, constant=0.0):
    Ed, Sd, Eu, Su = branches(run)
    return (np.interp(-constant, Su, Eu),
            np.interp(-constant, Sd[::-1], Ed[::-1]))


def predicted_crossings(offset):
    return tuple(brentq(lambda E: Ps * np.tanh((E - s * Ec) / w)
                        + eps * E + offset, -Em, Em) for s in (1, -1))


def remanences(run):
    _, down, _, up = branches(run)
    centre = tip_offset(run)
    return down[run["n"]] - centre, up[run["n"]] - centre


def close(value, expected, tolerance):
    assert abs(value - expected) < tolerance, (value, expected, tolerance)


def show(label, value, unit, digits=6):
    print(f"{label}: {round(float(value), digits) + 0.0:.{digits}f} {unit}")


F, Q = "V/angstrom", "e/angstrom^2"
# The removed negative tail of the grain distribution limits charge accuracy.
charge_tol = 2.0e-4 * Ps

clean = simulate()
up_start = simulate(start=1)
offset_down, offset_up = tip_offset(clean), tip_offset(up_start)
close(offset_down, Ps * np.tanh(Ec / w), charge_tol)
close(offset_up, -Ps * np.tanh(Ec / w), charge_tol)
close(peak_bias(clean), 0.0, 1e-9)
close(peak_bias(up_start), 0.0, 1e-9)

raw_cross = zero_crossings(clean)
raw_false_bias = -sum(raw_cross) / 2
for found, expected in zip(raw_cross,
                           predicted_crossings(Ps * np.tanh(Ec / w))):
    close(found, expected, 1e-5)
centred_cross = zero_crossings(clean, -offset_down)
close(sum(centred_cross) / 2, 0.0, 1e-6)
small_cross = zero_crossings(clean, added_constant - offset_down)
small_false_bias = -sum(small_cross) / 2
for found, expected in zip(small_cross, predicted_crossings(added_constant)):
    close(found, expected, 2e-6)
linear_false_bias = added_constant / (Ps / w + eps)
# A finite offset bends the crossing law; the linear law is approximate.
close(small_false_bias / linear_false_bias, 1.0, 0.10)
tiny_constant = 1e-5
tiny_cross = zero_crossings(clean, tiny_constant - offset_down)
tiny_slope = -(sum(tiny_cross) - sum(centred_cross)) / (2 * tiny_constant)
# The linear dielectric moves the crossing slightly off the steepest point.
close(tiny_slope * (Ps / w + eps), 1.0, 0.04)

built_in = (0.4, 0.8)
imprinted = []
for energy_step in built_in:
    bias = energy_step / thickness
    run = simulate(bias=bias)
    peaks = current_peaks(run)
    close(peaks[0], Ec - bias, 1e-8)
    close(peaks[1], -Ec - bias, 1e-8)
    close(tip_offset(run), Ps * np.tanh((Ec - bias) / w), charge_tol)
    Ed, Pd, Eu, Pu = branches(run, key="P")
    assert np.max(np.abs(Pu - Ps * np.tanh((Eu + bias - Ec) / w))) < charge_tol
    assert np.max(np.abs(Pd - Ps * np.tanh((Ed + bias + Ec) / w))) < charge_tol
    rem = remanences(run)
    expected = Ps / 2 * (np.tanh((bias + Ec) / w) + np.tanh((bias - Ec) / w))
    close(sum(rem) / 2, expected, charge_tol)
    imprinted.append((bias, run, peaks, rem))

ohmic_run = simulate(ohmic=sigma)
clean_rem, ohmic_rem = remanences(clean), remanences(ohmic_run)
opening = (ohmic_rem[0] - ohmic_rem[1]) - (clean_rem[0] - clean_rem[1])
close(opening, sigma * Em / 4, 1e-8)
ohmic_offset = tip_offset(ohmic_run) - offset_down
close(ohmic_offset, sigma * Em / 8, 1e-8)
close(peak_bias(ohmic_run), 0.0, 1e-9)

assert sigma >= beta * Em
leak_results = []
for period in (1.0, 2.0):
    run = simulate(cycles=3, ohmic=sigma, even=beta, period=period)
    offsets = [tip_offset(run, n) for n in (1, 2, 3)]
    for n, value in enumerate(offsets, 1):
        expected = (Ps * np.tanh(Ec / w) + sigma * Em * period / 8
                    + beta * Em ** 2 * period * (n / 3 - 1 / 12))
        close(value, expected, charge_tol)
    drift = offsets[1] - offsets[0]
    close(drift, beta * Em ** 2 * period / 3, 1e-8)
    false_bias = peak_bias(run) - peak_bias(clean)
    predicted = -beta * Ec * w ** 3 / (Ps * 4 * Em / period)
    close(false_bias / predicted, 1.0, 0.02)
    leak_results.append((period, offsets, drift, false_bias))

partial_amplitude = 0.011
partial_up = simulate(start=1, amplitude=partial_amplitude)
partial_down = simulate(start=-1, amplitude=partial_amplitude)
frozen_up = tip_offset(partial_up, key="P")
frozen_down = tip_offset(partial_down, key="P")
frozen = Ps * (1 - np.tanh((partial_amplitude - Ec) / w)) / 2
close(frozen_up, frozen, charge_tol)
close(frozen_down, -frozen, charge_tol)
centred_up = np.concatenate(branches(partial_up)[1::2]) - tip_offset(partial_up)
centred_down = (np.concatenate(branches(partial_down)[1::2])
                - tip_offset(partial_down))
partial_difference = np.max(np.abs(centred_up - centred_down))
close(partial_difference, 0.0, 1e-12)

show("Vacuum permittivity", eps0, "e/(V angstrom)", 8)
show("Relative permittivity of linear response", kappa, "(dimensionless)", 1)
show("Film thickness", thickness, "angstrom", 1)
show("Switchable polarization Ps", Ps, Q)
show("Central coercive field Ec", Ec, F)
show("Switching width w", w, F)
show("Drive amplitude Em", Em, F)
show("No bias, start down: vertical offset", offset_down, Q)
show("Same offset, converted", offset_down * charge_si * 1e22, "microC/cm^2", 2)
show("No bias, start up: vertical offset", offset_up, Q)
show("No bias: bias from current peaks", peak_bias(clean), F)
show("Raw loop: rising zero crossing", raw_cross[0], F)
show("Raw loop: falling zero crossing", raw_cross[1], F)
show("Raw loop: false bias from zero crossings", raw_false_bias, F)
show("Constant added to centred loop", added_constant, Q)
show("Its false zero-crossing bias", small_false_bias, F)
show("Linear estimate of that false bias", linear_false_bias, F)
for energy_step, (bias, run, peaks, rem) in zip(built_in, imprinted):
    tag = f"Built-in step {energy_step:.1f} eV"
    show(tag + ", bias from peaks", peak_bias(run), F)
    show(tag + ", bias converted", peak_bias(run) * 100, "MV/cm", 3)
    show(tag + ", rising peak", peaks[0], F)
    show(tag + ", falling peak", peaks[1], F)
    show(tag + ", raw vertical offset", tip_offset(run), Q)
    show(tag + ", upper centred remanence", rem[0], Q)
    show(tag + ", lower centred remanence", rem[1], Q)
    show(tag + ", mean centred remanence", sum(rem) / 2, Q)
show("Ohmic leakage coefficient", sigma, "e/(V angstrom ref. period)", 2)
show("Even leakage coefficient", beta, "e/(V^2 ref. period)", 2)
show("Ohmic leakage: extra remanent opening", opening, Q)
show("Ohmic leakage: added vertical offset", ohmic_offset, Q)
for period, offsets, drift, false_bias in leak_results:
    tag = f"Leaky film, period {period:.0f} ref."
    show(tag + ", offset loop 1", offsets[0], Q)
    show(tag + ", offset loop 3", offsets[2], Q)
    show(tag + ", drift per loop", drift, Q)
    print(f"{tag}, false peak bias: {false_bias:.3e} {F}")
show("Partial-loop drive amplitude", partial_amplitude, F)
show("Partial loop, start up: true P offset", frozen_up, Q)
show("Partial loop, start down: true P offset", frozen_down, Q)
show("Largest difference of centred partial loops", partial_difference, Q, 9)
print("OK")
```

Output:

```
Vacuum permittivity: 0.00552635 e/(V angstrom)
Relative permittivity of linear response: 30.0 (dimensionless)
Film thickness: 100.0 angstrom
Switchable polarization Ps: 0.012000 e/angstrom^2
Central coercive field Ec: 0.010000 V/angstrom
Switching width w: 0.002000 V/angstrom
Drive amplitude Em: 0.030000 V/angstrom
No bias, start down: vertical offset: 0.012000 e/angstrom^2
Same offset, converted: 19.23 microC/cm^2
No bias, start up: vertical offset: -0.012000 e/angstrom^2
No bias: bias from current peaks: 0.000000 V/angstrom
Raw loop: rising zero crossing: 0.000000 V/angstrom
Raw loop: falling zero crossing: -0.012371 V/angstrom
Raw loop: false bias from zero crossings: 0.006185 V/angstrom
Constant added to centred loop: 0.003000 e/angstrom^2
Its false zero-crossing bias: 0.000506 V/angstrom
Linear estimate of that false bias: 0.000487 V/angstrom
Built-in step 0.4 eV, bias from peaks: 0.004000 V/angstrom
Built-in step 0.4 eV, bias converted: 0.400 MV/cm
Built-in step 0.4 eV, rising peak: 0.006000 V/angstrom
Built-in step 0.4 eV, falling peak: -0.014000 V/angstrom
Built-in step 0.4 eV, raw vertical offset: 0.011942 e/angstrom^2
Built-in step 0.4 eV, upper centred remanence: 0.012000 e/angstrom^2
Built-in step 0.4 eV, lower centred remanence: -0.011942 e/angstrom^2
Built-in step 0.4 eV, mean centred remanence: 0.000029 e/angstrom^2
Built-in step 0.8 eV, bias from peaks: 0.008000 V/angstrom
Built-in step 0.8 eV, bias converted: 0.800 MV/cm
Built-in step 0.8 eV, rising peak: 0.002000 V/angstrom
Built-in step 0.8 eV, falling peak: -0.018000 V/angstrom
Built-in step 0.8 eV, raw vertical offset: 0.009140 e/angstrom^2
Built-in step 0.8 eV, upper centred remanence: 0.012000 e/angstrom^2
Built-in step 0.8 eV, lower centred remanence: -0.009140 e/angstrom^2
Built-in step 0.8 eV, mean centred remanence: 0.001430 e/angstrom^2
Ohmic leakage coefficient: 0.30 e/(V angstrom ref. period)
Even leakage coefficient: 6.00 e/(V^2 ref. period)
Ohmic leakage: extra remanent opening: 0.002250 e/angstrom^2
Ohmic leakage: added vertical offset: 0.001125 e/angstrom^2
Leaky film, period 1 ref., offset loop 1: 0.014475 e/angstrom^2
Leaky film, period 1 ref., offset loop 3: 0.018075 e/angstrom^2
Leaky film, period 1 ref., drift per loop: 0.001800 e/angstrom^2
Leaky film, period 1 ref., false peak bias: -3.334e-07 V/angstrom
Leaky film, period 2 ref., offset loop 1: 0.016950 e/angstrom^2
Leaky film, period 2 ref., offset loop 3: 0.024150 e/angstrom^2
Leaky film, period 2 ref., drift per loop: 0.003600 e/angstrom^2
Leaky film, period 2 ref., false peak bias: -6.669e-07 V/angstrom
Partial-loop drive amplitude: 0.011000 V/angstrom
Partial loop, start up: true P offset: 0.003227 e/angstrom^2
Partial loop, start down: true P offset: -0.003227 e/angstrom^2
Largest difference of centred partial loops: 0.000000000 e/angstrom^2
OK
```
